# Quadratic early growth of misfit dislocation length by half-loop nucleation

## The result and its regime

A strained film on a thick substrate is free of misfit dislocations at $t=0$. Dislocation half-loops then nucleate at random positions at a constant rate $J$ per area and time. Each half-loop leaves a straight misfit segment at the interface, bounded by two threading arms that run up to the film surface. The arms move apart, each at constant speed $v$ along the interface. The mean total misfit length per film area is then

$$L(t)=J\,v\,t^2. \tag{1}$$

The rate $J$ counts the half-loops of both orthogonal line directions together, and $L$ is the summed length of both families. Equation (1) holds as long as $J$ and $v$ stay constant, every loop starts with negligible length at its moment of birth, and no arm stops or leaves the sample. It is an early-time law, but in a real film it need not hold from the first moment: loops present at the start, and the delay before a new loop reaches the interface, matter most at the shortest times. The law applies while the departures from these conditions, calculated below, have little effect.

## Derivation

Consider one half-loop born at time $s$. At a later time $t$ each arm has travelled $v(t-s)$, in opposite directions, so the segment between them has length

$$\ell(t,s)=2v(t-s). \tag{2}$$

The number of loops born per area between $s$ and $s+ds$ is $J\,ds$ on average. Adding their lengths gives

$$L(t)=\int_0^t J\,2v(t-s)\,ds
=2Jv\left[ts-\frac{s^2}{2}\right]_{0}^{t}
=2Jv\,\frac{t^2}{2}=Jvt^2, \tag{3}$$

which is Eq. (1). The factor 2 from the two arms cancels the factor $1/2$ from the mean loop age $t/2$. If one arm of every loop were pinned, the result would be halved.

The same result follows from two rate equations. With $N$ the number of loops per area,

$$\frac{dN}{dt}=J,\qquad \frac{dL}{dt}=2vN. \tag{4}$$

The first gives $N=Jt$, and the second then gives $dL/dt=2Jvt$. One power of time comes from the growing number of loops and the other from the growth of each loop. The mean loop length is $L/N=vt$, half the length $2vt$ of the oldest loop.

This separates Eq. (1) from a second case, in which $N_0$ loops per area are present at the start. Then $N=N_0+Jt$, and integrating Eq. (4) gives

$$L=2N_0vt+Jvt^2. \tag{5}$$

Growth is linear while $t\ll 2N_0/J$ and becomes quadratic for $t\gg 2N_0/J$. At constant $v$ and with negligible starting lengths, an observed linear law therefore means that the number of moving arms is constant.

### Scatter between samples

Equation (1) is a mean. Let births be independent, so that the number born in area $A$ during $ds$ is a Poisson variable with mean and variance $JA\,ds$. Each such loop contributes $\ell/A$ to the length per area. Variances of independent contributions add:

$$\operatorname{Var}L=\int_0^t JA\left(\frac{\ell}{A}\right)^2ds
=\frac{4Jv^2}{A}\int_0^t(t-s)^2ds=\frac{4Jv^2t^3}{3A}. \tag{6}$$

Dividing the square root by Eq. (1) gives the relative standard deviation

$$\frac{\sqrt{\operatorname{Var}L}}{L}=\sqrt{\frac{4}{3JtA}}. \tag{7}$$

Here each loop is assigned as a whole to the area in which it nucleated. This is a fair description of a microscope field if the field is much wider than the loops.

## What limits the quadratic law

### Blocking by orthogonal lines

An arm moving along $x$ meets misfit lines that run along $y$. If the two families are equally populated, the length per area of the $y$ lines is $L/2$. A path of length $dx$ perpendicular to these lines crosses $(L/2)\,dx$ of them on average, when their positions are uncorrelated with the path. At time $u$ the encounter rate of one arm is therefore, to leading order,

$$\frac{vL(u)}{2}=\frac{Jv^2u^2}{2}. \tag{8}$$

Lines that later grow across the arm's wake are not included, since there the other arm makes the encounter. An arm born at $s$ has by time $u$ the expected number of encounters

$$\int_s^u\frac{Jv^2q^2}{2}\,dq=\frac{Jv^2}{6}(u^3-s^3). \tag{9}$$

Suppose that every encounter stops the arm. While the number in Eq. (9) is small, it is also the probability that the arm has stopped. The length grows at $v$ times the density of arms still moving:

$$\begin{aligned}
\frac{dL}{du}&=2vJ\int_0^u\left[1-\frac{Jv^2}{6}(u^3-s^3)\right]ds\\
&=2vJ\left[u-\frac{Jv^2}{6}\left(u^4-\frac{u^4}{4}\right)\right]
=2vJ\left[u-\frac{Jv^2u^4}{8}\right].
\end{aligned} \tag{10}$$

Integration from $0$ to $t$ gives

$$L=2vJ\left[\frac{t^2}{2}-\frac{Jv^2t^5}{40}\right]
=Jvt^2\left[1-\frac{Jv^2t^3}{20}\right]. \tag{11}$$

If an encounter stops the arm with probability $p$, the correction is multiplied by $p$ at this order. The intrinsic time scale is $(Jv^2)^{-1/3}$, and the small coefficient $1/20$ lets the quadratic law remain useful up to times of this order.

Equation (11) was tested with random loops in a periodic box, where arms were stopped at the actual line crossings in order of time. At $Jv^2t^3=0.125$ and $p=1$, the simulated loss was 0.994 times the predicted one.

### Head-on meetings

Two arms on nearly the same track may also meet head-on. Let both stop if their tracks are closer than $w$. An arm moving towards $+x$ faces a density $Ju/2$ of arms moving towards $-x$: half of the loops belong to the $x$ family, and each supplies one such arm. The relative speed is $2v$ and the width of the strip is $2w$, so the meeting rate is

$$2v\cdot2w\cdot\frac{Ju}{2}=2vwJu. \tag{12}$$

An arm born at $s$ has thus stopped by time $u$ with probability $vwJ(u^2-s^2)$, to first order. As in Eq. (10),

$$\frac{dL}{du}=2vJ\int_0^u\left[1-vwJ(u^2-s^2)\right]ds
=2vJ\left[u-\frac{2vwJu^3}{3}\right], \tag{13}$$

and integration gives

$$L=Jvt^2\left[1-\frac{wJvt^2}{3}\right]. \tag{14}$$

Summing the lost lengths over actual pairs of random loops, at $wJvt^2=0.05$, gave 1.013 times this predicted loss.

### Sample edges

Let the sample be a square of side $W$ with its sides along the line directions, and let $vt<W$. An arm of age $a$ would have travelled $r=va$. Its distance $d$ from the edge ahead was uniformly distributed at birth, so its mean lost length is

$$\frac1W\int_0^r(r-d)\,dd=\frac{r^2}{2W}. \tag{15}$$

Summing over two arms per loop and over all ages gives a loss per area of

$$2J\int_0^t\frac{v^2a^2}{2W}\,da=\frac{Jv^2t^3}{3W}. \tag{16}$$

Relative to $Jvt^2$, the loss is $vt/(3W)$.

### Falling strain

Let $b_m$ be the edge component of the Burgers vector that lies in the interface, perpendicular to the line. Each family has $L/2$ lines per unit length perpendicular to itself, and each line relieves a displacement $b_m$. The relieved strain in each of the two in-plane directions is thus

$$\delta=\frac{b_mL}{2}. \tag{17}$$

Let $\varepsilon_{\rm ex}$ be the initial excess strain, the part that drives the arms. In a mean-field description the excess has fallen to the fraction $1-\delta/\varepsilon_{\rm ex}$ of its initial value. This is an average over the area: when the lines are far apart, most of the relief lies within about ten film thicknesses of each line, and the film between them keeps nearly its full strain. The correction below is then an estimate of the mean effect. Suppose that $v$ varies as its power $m$ and $J$ as its power $n$. Write $\delta/\varepsilon_{\rm ex}=cL$ with $c=b_m/(2\varepsilon_{\rm ex})$, and insert the leading result $L=Jvu^2$ in the corrections, where $J$ and $v$ now denote the initial values. Then

$$N(u)=J\int_0^u(1-ncJvq^2)\,dq=J\left(u-\frac{ncJvu^3}{3}\right). \tag{18}$$

Multiplying by twice the reduced speed and keeping first order in $c$,

$$\frac{dL}{du}=2v(1-mcJvu^2)N(u)
\simeq2vJ\left[u-\left(m+\frac n3\right)cJvu^3\right]. \tag{19}$$

Integration gives

$$L=Jvt^2\left[1-\frac12\left(m+\frac n3\right)\frac{\delta}{\varepsilon_{\rm ex}}\right], \tag{20}$$

where $\delta$ in the correction is evaluated with Eq. (1). The power $n$ enters with weight $1/3$ because a change in nucleation rate acts on the length through the accumulated number of loops.

### Delay and starting length

A loop nucleated at the surface needs a time $t_d$ to reach the interface, where it begins with some length $\ell_0$. Only loops born before $t-t_d$ contribute:

$$\begin{aligned}
L&=\int_0^{t-t_d}J\left[\ell_0+2v(t-t_d-s)\right]ds\\
&=J\ell_0(t-t_d)+Jv(t-t_d)^2.
\end{aligned} \tag{21}$$

For the simple estimate $t_d=h/v$ and $\ell_0=2h$, with $h$ the film thickness, we have $\ell_0=2vt_d$. Equation (21) becomes

$$L=Jv(t-t_d)(t-t_d+2t_d)=Jv(t^2-t_d^2). \tag{22}$$

The terms linear in $t_d$ cancel. This cancellation belongs to the chosen estimate; at constant arm speed along the interface, a delay without a matching starting length would reduce $L$ by a relative amount close to $2t_d/t$ when $t_d\ll t$.

### Temperature

When $J$ and $v$ depend on time, but all arms have the same speed at a given moment, Eq. (4) gives

$$L(t)=2\int_0^tv(u)N(u)\,du,\qquad N(u)=\int_0^uJ(q)\,dq. \tag{23}$$

A constant temperature error multiplies $J$ and $v$ by constants. It changes the prefactor and leaves the exponent at 2. A drift changes the time law as well. Let $\ln v$ and $\ln J$ rise linearly by small amounts $g_v$ and $g_J$ during the anneal. To first order,

$$\begin{aligned}
L&=2Jv\int_0^t\left(1+\frac{g_vu}{t}\right)\left(u+\frac{g_Ju^2}{2t}\right)du\\
&\simeq Jvt^2\left[1+\frac{2g_v+g_J}{3}\right].
\end{aligned} \tag{24}$$

For a fixed heating rate, $g_v$ and $g_J$ are themselves proportional to $t$, so the correction adds a term in $t^3$.

## Worked example

Take $J=100\ \mathrm{cm^{-2}\,s^{-1}}$, $v=0.2\ \mathrm{\mu m/s}=2\times10^{-5}\ \mathrm{cm/s}$ and $t=200\ \mathrm{s}$. These are round values meant for the rough regime of a 100 nm film of Si$_{0.8}$Ge$_{0.2}$ on Si(001), annealed at 823 K. Equation (1) gives

$$L=100\times(2\times10^{-5})\times200^2\ \mathrm{cm^{-1}}
=80\ \mathrm{cm/cm^2}, \tag{25}$$

or $0.008\ \mathrm{\mu m/\mu m^2}$. At half the time it is $20\ \mathrm{cm/cm^2}$, a quarter as much. There are $N=Jt=20\,000$ loops per $\mathrm{cm^2}$, with mean length $vt=40\ \mathrm{\mu m}$. A straight path perpendicular to one family crosses one of its lines every $2/L=250\ \mathrm{\mu m}$ on average; the mean loop length is well below this spacing. Without blocking, the two families make $(L/2)^2=1600$ crossings per $\mathrm{cm^2}$ on average. These involve at most 3200 of the 20 000 loops, so most segments cross no other line.

A field of $1\ \mathrm{mm^2}$ contains 200 loops on average, and Eq. (7) gives a relative scatter of $\sqrt{4/600}$, or 8.2 percent. One such field therefore cannot reveal a correction of a few percent.

Equation (1) was also tested by moving the arms of randomly born loops in 4000 patches of $0.002\ \mathrm{cm^2}$. The mean length was $80.47\ \mathrm{cm/cm^2}$, which is 0.6 percent high and about two standard deviations of the mean by Eq. (7). The exponent found between $t/4$ and $t$ was 2.001, and the variance between patches was 1.021 times Eq. (6).

For the strain, consider a $60^\circ$ dislocation with line direction $[110]$ and Burgers vector $(a/2)[101]$. The in-plane part of this vector is $(a/2)[100]$, whose component perpendicular to the line is $b_m=a/(2\sqrt2)$. With $a=0.543$ nm this is 0.192 nm. Equation (17) gives

$$\delta=\frac{(1.92\times10^{-8}\ \mathrm{cm})(80\ \mathrm{cm^{-1}})}{2}
=7.7\times10^{-7}. \tag{26}$$

For an assumed excess strain of 0.60 percent, only $1.3\times10^{-4}$ of the excess has been relieved. The quadratic law here describes the onset of relaxation, long before the film has lost a noticeable part of its strain.

The neglected effects change $L$ as follows, each taken alone:

- **Temperature.** With assumed activation energies of 2.2 eV for $v$ and 2.5 eV for $J$, a constant offset of $+5$ K raises $L$ by 49 percent. A linear drift from 0 to $+5$ K raises it by 22 percent when Eq. (23) is integrated with the Arrhenius rates; the first-order Eq. (24), with $g_v\approx0.19$ and $g_J\approx0.21$, gives 20 percent.
- **Initial loops.** For $N_0=500\ \mathrm{cm^{-2}}$, Eq. (5) adds $2N_0/(Jt)=5$ percent.
- **Blocking.** Here $Jv^2t^3=0.32$, so blocking at every encounter removes $0.32/20=1.6$ percent.
- **Edges.** A square sample of side 1 cm loses 0.13 percent.
- **Strain feedback.** With $m=2$ and $n=10$, Eq. (20) gives a loss of 0.034 percent. This is only a rough figure: close to a line the surface stress changes by up to about 10 percent of the excess, and for $n=10$ an isotropic elastic estimate of the local average makes the nucleation term about a quarter smaller than the mean-field value.
- **Head-on meetings.** With $w$ equal to the film thickness, the loss is 0.027 percent.
- **Delay and starting length.** With $t_d=0.5$ s, the delay alone removes 0.5 percent. With a starting length of 200 nm the combined loss is only $t_d^2/t^2$, less than 0.001 percent, as Eq. (22) shows.

Temperature is the largest of these effects, but a constant offset would not show in the exponent. The blocking loss of 1.6 percent is an upper estimate, because arms may pass many of the lines they meet. Among the listed effects that arise from the growing misfit array itself, blocking is the largest for these numbers only if more than about 2 percent of the encounters stop the arm. Setting $Jv^2t^3/20=0.10$ in Eq. (11) gives $t=368$ s as the first-order estimate of when blocking at every encounter would remove 10 percent. At $Jv^2t^3=2$ the first-order form already overstates the loss: with higher orders kept it is about 9 percent at that time, and 10 percent is reached near 385 s.

## Relation to real films

The example's arm speed and activation energies are rough values for SiGe near this temperature. The nucleation rate is much less certain, because it depends on surface preparation, particles and other local sources. A constant $J$ is therefore the assumption most open to doubt in a real film. Suppose that the available sites are exhausted at time $t_s$, after which $N$ stays at $Jt_s$. For $t>t_s$, Eq. (23) gives

$$L=Jvt_s^2+2vJt_s(t-t_s)=Jvt_s(2t-t_s). \tag{27}$$

If $t_s=t/2$, the length is $3/4$ of the value in Eq. (1), a reduction of 25 percent, and further growth is linear. Patterned films raise a second limit. On a square mesa of side $100\ \mathrm{\mu m}$, with the other parameters unchanged, the edge loss is $40/300$, or about 13 percent. Such a mesa holds only $JtA=2$ loops on average, so this figure is a mean over many mesas; the scatter from one mesa to the next is about 80 percent. Using $L/t^2$ to determine the product $Jv$ thus requires a stable temperature, few loops at the start ($2N_0\ll Jt$), a source supply that lasts through the anneal, little blocking ($pJv^2t^3\ll20$), no multiplication of existing dislocations (which this model leaves out), and lateral dimensions much larger than $vt$. It does not determine $J$ and $v$ separately; for that, a further quantity is needed, such as the loop density $N=Jt$ or the mean loop length $vt$.

## Values computed for the example and the checks

```
INPUTS (chosen round values)
nucleation rate J = 100 cm^-2 s^-1
arm speed v = 0.2 um/s
anneal time t = 200 s
film thickness = 100 nm
lattice constant = 0.543 nm
excess strain = 0.60 %
powers of excess strain: v 2, J 10
temperature = 823 K
activation energies: v 2.2 eV, J 2.5 eV
RESULTS
loop density N = 20000 cm^-2
mean loop length = 40.0 um
oldest loop length = 80.0 um
misfit length per area L = 80.00 cm/cm^2
same L = 0.00800 um/um^2
L at half the time = 20.00 cm/cm^2
mean line spacing in each family = 250 um
in-plane edge component b_m = 0.192 nm
relieved strain = 7.68e-07
relieved / excess strain = 1.28e-04
relative scatter of L in 1 mm^2 = 8.2 %
SIMULATION CHECKS
simulated L at end = 80.47 cm/cm^2
simulated growth exponent = 2.001
variance, simulation / formula = 1.021
blocking loss, simulation / formula = 0.994
head-on loss, simulation / formula = 1.013
edge loss, simulation / formula = 0.998
NEGLECTED EFFECTS (change of L)
constant offset +5 K: +49.2 %
drift from 0 to +5 K: +22.1 %
500 cm^-2 loops at start: +5.0 %
J v^2 t^3 = 0.320
encounters of oldest arm = 0.0533
blocking at every encounter: -1.60 %
delay to reach interface = 0.50 s
assumed starting length = 200 nm
delay alone: -0.50 %
delay and starting length: -0.001 %
edge of 1 cm square: -0.13 %
head-on meetings within one thickness: -0.027 %
strain feedback: -0.034 %
time for 10 % first-order blocking loss = 368 s
```
